# Quadratic early growth of misfit dislocation length by half-loop nucleation: test program

```python
"""Early growth of misfit dislocation length in a strained film.

Result under test: L(t) = J v t^2, where
  L = mean total misfit length per film area,
  J = half-loops nucleated per area and time (both line directions together),
  v = speed of each of the two threading arms along the interface,
  t = time since the film was free of misfit dislocations.
Also tested: scatter, and the leading corrections from blocking, head-on arm
meetings, sample edges, starting conditions, strain feedback and temperature.
Lengths are in cm and times in s unless a name says otherwise.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp, cumulative_trapezoid, trapezoid

rng = np.random.default_rng(20)

# Chosen round parameters, rough regime of Si0.8Ge0.2 on Si(001)
J = 100.0                 # cm^-2 s^-1
v = 0.2e-4                # cm/s
t_end = 200.0             # s
thickness = 100e-7        # cm
lattice = 0.543e-7        # cm
excess_strain = 0.006
speed_power, nucleation_power = 2.0, 10.0
initial_loops = 500.0     # cm^-2
sample_side = 1.0         # cm
temperature = 823.0       # K
temperature_change = 5.0  # K
energy_v, energy_J = 2.2, 2.5   # eV
k_eV = constants.k / constants.e


def law(time):
    return J * v * time**2


# ---- Moving arms with random births, in many separate patches ----
patches, patch_area, steps = 4000, 0.002, 200
dt = t_end / steps
left, right = np.empty(0), np.empty(0)
owner = np.empty(0, dtype=int)
simulated = {}
for step in range(1, steps + 1):
    left -= v * dt
    right += v * dt
    births = rng.poisson(J * patch_area * dt, patches)
    new_owner = np.repeat(np.arange(patches), births)
    start = rng.uniform(0, np.sqrt(patch_area), new_owner.size)
    travelled = v * dt * rng.random(new_owner.size)
    left = np.concatenate([left, start - travelled])
    right = np.concatenate([right, start + travelled])
    owner = np.concatenate([owner, new_owner])
    if step in (steps // 4, steps // 2, steps):
        per_patch = np.bincount(owner, right - left, minlength=patches)
        simulated[step * dt] = per_patch / patch_area
for time, values in simulated.items():
    # sampling error is below 0.7 percent at the earliest time
    assert abs(values.mean() / law(time) - 1) < 0.03
variance_law = 4 * J * v**2 * t_end**3 / (3 * patch_area)
variance_sim = simulated[t_end].var(ddof=1)
assert abs(variance_sim / variance_law - 1) < 0.12
mean_sim = simulated[t_end].mean()
exponent = np.log(mean_sim / simulated[t_end / 4].mean()) / np.log(4)
assert abs(exponent - 2) < 0.03


# ---- Real crossings and head-on meetings in a periodic box ----
def box_losses(rate, speed, time, side, capture):
    """Return free length, length lost by blocking, length lost head-on."""
    count = rng.poisson(rate * side**2 * time)
    pos = rng.uniform(0, side, (count, 2))
    born = rng.uniform(0, time, count)
    along_x = rng.random(count) < 0.5

    def wrap(d):
        return d - side * np.round(d / side)

    px, sx = pos[along_x], born[along_x]
    py, sy = pos[~along_x], born[~along_x]
    dx = wrap(py[None, :, 0] - px[:, None, 0])
    dy = wrap(px[:, None, 1] - py[None, :, 1])
    arrive_x = sx[:, None] + np.abs(dx) / speed
    arrive_y = sy[None, :] + np.abs(dy) / speed
    ii, jj = np.nonzero((arrive_x < time) & (arrive_y < time))
    tx, ty = arrive_x[ii, jj], arrive_y[ii, jj]
    arm_x = (dx[ii, jj] > 0).astype(int)
    arm_y = (dy[ii, jj] > 0).astype(int)
    stop_x = np.full((sx.size, 2), time)
    stop_y = np.full((sy.size, 2), time)
    for e in np.argsort(np.maximum(tx, ty)):
        a, b = (ii[e], arm_x[e]), (jj[e], arm_y[e])
        if stop_x[a] >= tx[e] and stop_y[b] >= ty[e]:
            if tx[e] > ty[e]:
                stop_x[a] = tx[e]
            else:
                stop_y[b] = ty[e]
    blocked = speed * (np.sum(time - stop_x) + np.sum(time - stop_y))

    head_on = 0.0
    for p, s, axis in ((px, sx, 0), (py, sy, 1)):
        ahead = wrap(p[None, :, axis] - p[:, None, axis])
        aside = wrap(p[None, :, 1 - axis] - p[:, None, 1 - axis])
        meet = (ahead / speed + s[:, None] + s[None, :]) / 2
        valid = (ahead > 0) & (np.abs(aside) < capture) & (meet < time)
        valid &= meet > np.maximum(s[:, None], s[None, :])
        head_on += np.sum(2 * speed * (time - meet[valid]))
    return np.array([2 * speed * np.sum(time - born), blocked, head_on])


box_time, box_capture = 0.5, 0.2      # scaled units with rate = speed = 1
box_side = np.sqrt(1200 / box_time)
totals = sum(box_losses(1.0, 1.0, box_time, box_side, box_capture)
             for _ in range(250))
block_sim, head_sim = totals[1] / totals[0], totals[2] / totals[0]
block_law, head_law = box_time**3 / 20, box_capture * box_time**2 / 3
# about 2 percent sampling error plus a few percent from higher order
assert abs(block_sim / block_law - 1) < 0.10
assert abs(head_sim / head_law - 1) < 0.08

# ---- Arms that run out at the sample edge (unit side, reach 0.3) ----
reach = 0.3
centre = rng.random(400000)
half = reach * rng.random(400000)
kept = np.minimum(centre + half, 1) - np.maximum(centre - half, 0)
edge_sim = 1 - kept.sum() / (2 * half).sum()
assert abs(edge_sim / (reach / 3) - 1) < 0.03

# ---- Delay before reaching the interface, and starting length ----
delay = thickness / v
start_length = 2 * thickness
birth_times = (np.arange(200000) + 0.5) * t_end / 200000
age = t_end - birth_times - delay
lengths = np.where(age > 0, start_length + 2 * v * age, 0)
start_sum = J * t_end * lengths.mean()
start_law = J * v * (t_end - delay)**2 + J * start_length * (t_end - delay)
assert abs(start_sum / start_law - 1) < 1e-4


# ---- Rate equations with strain feedback or loops present at the start ----
def integrate_rates(feedback, loops_at_start):
    """Integrate scaled N and L; return L/(J v t_end^2) at t_end."""
    def rates(_, y):
        drive = 1 - feedback * y[1]
        return [drive**nucleation_power, 2 * y[0] * drive**speed_power]
    sol = solve_ivp(rates, (0, 1), [loops_at_start, 0.0],
                    rtol=1e-10, atol=1e-13)
    return sol.y[1, -1]


feedback_factor = (speed_power + nucleation_power / 3) / 2
small = 1e-3
feedback_loss = 1 - integrate_rates(small, 0.0)
assert abs(feedback_loss / (feedback_factor * small) - 1) < 0.02
initial_ratio = 2 * initial_loops / (J * t_end)
with_initial = integrate_rates(0.0, initial_loops / (J * t_end))
assert abs(with_initial - 1 - initial_ratio) < 1e-7


# ---- Temperature offset and drift with Arrhenius rates ----
def thermal_ratio(first_shift, last_shift):
    """L divided by its value at the nominal constant temperature."""
    u = np.linspace(0, 1, 4001)
    T = temperature + first_shift + (last_shift - first_shift) * u
    inverse = (1 / temperature - 1 / T) / k_eV
    number = cumulative_trapezoid(np.exp(energy_J * inverse), u, initial=0)
    return trapezoid(2 * np.exp(energy_v * inverse) * number, u)


tiny = 0.05
g_v = energy_v * tiny / (k_eV * temperature**2)
g_J = energy_J * tiny / (k_eV * temperature**2)
drift_slope = thermal_ratio(0, tiny) - 1
assert abs(drift_slope / ((2 * g_v + g_J) / 3) - 1) < 0.01
offset_ratio = thermal_ratio(temperature_change, temperature_change)
drift_ratio = thermal_ratio(0, temperature_change)

# ---- Worked example ----
L = law(t_end)
loop_density = J * t_end
b_m = lattice / (2 * np.sqrt(2))
relief = b_m * L / 2
block_number = J * v**2 * t_end**3
time_ten = (0.10 * 20 / (J * v**2))**(1 / 3)
field = 0.01              # cm^2, equal to 1 mm^2
scatter = np.sqrt(4 / (3 * J * t_end * field))

print("INPUTS (chosen round values)")
print(f"nucleation rate J = {J:.0f} cm^-2 s^-1")
print(f"arm speed v = {v*1e4:.1f} um/s")
print(f"anneal time t = {t_end:.0f} s")
print(f"film thickness = {thickness*1e7:.0f} nm")
print(f"lattice constant = {lattice*1e7:.3f} nm")
print(f"excess strain = {100*excess_strain:.2f} %")
print(f"powers of excess strain: v {speed_power:.0f}, "
      f"J {nucleation_power:.0f}")
print(f"temperature = {temperature:.0f} K")
print(f"activation energies: v {energy_v:.1f} eV, J {energy_J:.1f} eV")
print("RESULTS")
print(f"loop density N = {loop_density:.0f} cm^-2")
print(f"mean loop length = {v*t_end*1e4:.1f} um")
print(f"oldest loop length = {2*v*t_end*1e4:.1f} um")
print(f"misfit length per area L = {L:.2f} cm/cm^2")
print(f"same L = {L*1e-4:.5f} um/um^2")
print(f"L at half the time = {law(t_end/2):.2f} cm/cm^2")
print(f"mean perpendicular path between crossings = {2/L*1e4:.0f} um")
print(f"in-plane edge component b_m = {b_m*1e7:.3f} nm")
print(f"relieved strain = {relief:.2e}")
print(f"relieved / excess strain = {relief/excess_strain:.2e}")
print(f"relative scatter of L in 1 mm^2 = {100*scatter:.1f} %")
print("SIMULATION CHECKS")
print(f"simulated L at end = {mean_sim:.2f} cm/cm^2")
print(f"simulated growth exponent = {exponent:.3f}")
print(f"variance, simulation / formula = {variance_sim/variance_law:.3f}")
print(f"blocking loss, simulation / formula = {block_sim/block_law:.3f}")
print(f"head-on loss, simulation / formula = {head_sim/head_law:.3f}")
print(f"edge loss, simulation / formula = {edge_sim/(reach/3):.3f}")
print("NEGLECTED EFFECTS (change of L)")
print(f"constant offset +{temperature_change:.0f} K: "
      f"{100*(offset_ratio-1):+.1f} %")
print(f"drift from 0 to +{temperature_change:.0f} K: "
      f"{100*(drift_ratio-1):+.1f} %")
print(f"{initial_loops:.0f} cm^-2 loops at start: {100*initial_ratio:+.1f} %")
print(f"J v^2 t^3 = {block_number:.3f}")
print(f"encounters of oldest arm = {block_number/6:.4f}")
print(f"blocking at every encounter: {-100*block_number/20:+.2f} %")
print(f"delay to reach interface = {delay:.2f} s")
print(f"assumed starting length = {start_length*1e7:.0f} nm")
print(f"delay alone: {100*((1-delay/t_end)**2-1):+.2f} %")
print(f"delay and starting length: {100*(start_law/L-1):+.3f} %")
print(f"edge of {sample_side:.0f} cm square: "
      f"{-100*v*t_end/(3*sample_side):+.2f} %")
print(f"head-on meetings within one thickness: {-100*thickness*L/3:+.3f} %")
print(f"strain feedback: "
      f"{-100*feedback_factor*relief/excess_strain:+.3f} %")
print(f"time for 10 % first-order blocking loss = {time_ten:.0f} s")
print("OK")
```

Printed output:

```
INPUTS (chosen round values)
nucleation rate J = 100 cm^-2 s^-1
arm speed v = 0.2 um/s
anneal time t = 200 s
film thickness = 100 nm
lattice constant = 0.543 nm
excess strain = 0.60 %
powers of excess strain: v 2, J 10
temperature = 823 K
activation energies: v 2.2 eV, J 2.5 eV
RESULTS
loop density N = 20000 cm^-2
mean loop length = 40.0 um
oldest loop length = 80.0 um
misfit length per area L = 80.00 cm/cm^2
same L = 0.00800 um/um^2
L at half the time = 20.00 cm/cm^2
mean perpendicular path between crossings = 250 um
in-plane edge component b_m = 0.192 nm
relieved strain = 7.68e-07
relieved / excess strain = 1.28e-04
relative scatter of L in 1 mm^2 = 8.2 %
SIMULATION CHECKS
simulated L at end = 80.47 cm/cm^2
simulated growth exponent = 2.001
variance, simulation / formula = 1.021
blocking loss, simulation / formula = 0.994
head-on loss, simulation / formula = 1.013
edge loss, simulation / formula = 0.998
NEGLECTED EFFECTS (change of L)
constant offset +5 K: +49.2 %
drift from 0 to +5 K: +22.1 %
500 cm^-2 loops at start: +5.0 %
J v^2 t^3 = 0.320
encounters of oldest arm = 0.0533
blocking at every encounter: -1.60 %
delay to reach interface = 0.50 s
assumed starting length = 200 nm
delay alone: -0.50 %
delay and starting length: -0.001 %
edge of 1 cm square: -0.13 %
head-on meetings within one thickness: -0.027 %
strain feedback: -0.034 %
time for 10 % first-order blocking loss = 368 s
OK
```
